# Fractional Electron Binding in the Fluoride Anion with a Convex Functional: a program that tests the result

```python
"""
Result under test: for fluorine in LSDA the energy E(N), N = 9 + f, is convex
and has its minimum at a fractional f* where the spin-down 2p eigenvalue is
zero. The localized ten-electron ion lies higher than the N* ion plus a remote
charge q = 1 - f*, so a complete basis does not hold the full extra electron.

Symbols (hartree atomic units): Z nuclear charge, f added electron fraction,
eps spin-down 2p eigenvalue, u(r) radial orbital times r, n(r) radial density
4 pi r^2 rho(r), R_box radius of the hard wall, v electronic part of the
Kohn-Sham potential (Hartree + exchange-correlation) for the two spins.
Occupations: 1s2 2s2, three 2p up, 2+f 2p down, spherically averaged.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import simpson
from scipy.interpolate import CubicHermiteSpline
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import eval_legendre, kv, roots_jacobi
from pyscf import dft, gto, lib

lib.num_threads(1)
EV = physical_constants["Hartree energy in eV"][0]
XC = "LDA_X,LDA_C_PW_MOD"
Z = 9


def xc_lsda(rho_up, rho_down):
    """Energy per electron and the two spin potentials."""
    exc, vxc = dft.libxc.eval_xc(XC, np.array([rho_up, rho_down]), spin=1)[:2]
    return exc, np.asarray(vxc[0]).T


class RadialGrid:
    """Legendre-Lobatto spectral grid on 0 < r < R_box, u = 0 at both ends."""

    def __init__(self, r_box, order=110, scale=1.5):
        x = np.concatenate(([-1.0], roots_jacobi(order - 1, 1, 1)[0], [1.0]))
        leg = eval_legendre(order, x)
        weight = 2 / (order * (order + 1) * leg**2)
        gap = x[:, None] - x[None, :]
        np.fill_diagonal(gap, 1.0)
        deriv = leg[:, None] / (leg[None, :] * gap)
        np.fill_diagonal(deriv, 0.0)
        deriv[0, 0] = -order * (order + 1) / 4
        deriv[-1, -1] = order * (order + 1) / 4
        beta = 2 * scale / r_box
        r = scale * (1 + x) / (1 - x + beta)
        jac = scale * (2 + beta) / (1 - x + beta)**2
        stiff = deriv.T @ ((weight / jac)[:, None] * deriv)
        self.r_box = r_box
        self.r = r[1:-1]
        self.m = (weight * jac)[1:-1]
        self.stiff = stiff[1:-1, 1:-1]
        root = np.sqrt(self.m)
        self.kinetic = 0.5 * self.stiff / np.outer(root, root)
        self.inv_stiff = np.linalg.inv(self.stiff)

    def hartree(self, n):
        charge = np.sum(self.m * n)
        w = self.inv_stiff @ (self.m * n / self.r)
        return w / self.r + charge / self.r_box


def scf(grid, f, v=None):
    """Self-consistent atom; returns energy, eps, potential, 2p-down orbital."""
    r, m = grid.r, grid.m
    if v is None:
        guess = (Z - 1) * (1 - np.exp(-3 * r)) / r
        v = np.array([guess, guess])
    p_occ = (3.0, 2.0 + f)
    xs, fs = [], []
    for _ in range(200):
        dens = np.zeros((2, r.size))
        band = 0.0
        for s in range(2):
            for l, occ in ((0, (1.0, 1.0)), (1, (p_occ[s],))):
                pot = l * (l + 1) / (2 * r**2) - Z / r + v[s]
                e, c = eigh(grid.kinetic + np.diag(pot),
                            subset_by_index=[0, len(occ) - 1])
                u = c / np.sqrt(m)[:, None]
                dens[s] += (u**2) @ np.array(occ)
                band += np.dot(occ, e)
        eps, u_2p = e[0], u[:, 0]          # last solved: spin-down 2p
        n = dens.sum(axis=0)
        v_h = grid.hartree(n)
        rho = dens / (4 * np.pi * r**2)
        exc, vxc = xc_lsda(rho[0], rho[1])
        residual = v_h + vxc - v
        kinetic_and_nuclear = band - np.sum(m * dens * v)
        energy = kinetic_and_nuclear + np.sum(m * n * (0.5 * v_h + exc))
        if np.sum(m * dens * np.abs(residual)) < 1e-8:
            return energy, eps, v, u_2p
        xs.append(v.ravel().copy())
        fs.append(residual.ravel().copy())
        xs, fs = xs[-7:], fs[-7:]
        new = xs[-1] + 0.4 * fs[-1]
        if len(xs) > 2:                    # Anderson mixing
            dx = np.diff(np.array(xs), axis=0).T
            df = np.diff(np.array(fs), axis=0).T
            gamma = np.linalg.lstsq(df, fs[-1], rcond=None)[0]
            new = new - (dx + 0.4 * df) @ gamma
        v = new.reshape(2, -1)
    raise RuntimeError("SCF not converged")


def gaussian_atom(f):
    """Same atom in an even-tempered Gaussian basis, an independent solver."""
    basis = [[0, [0.1 * 2.2**k, 1.0]] for k in range(18)]
    basis += [[1, [0.04 * 2.2**k, 1.0]] for k in range(12)]
    mol = gto.M(atom="F 0 0 0", basis={"F": basis}, spin=1, verbose=0)
    mf = dft.UKS(mol)
    mf.xc = XC
    mf.grids.level = 4
    mf.conv_tol = 1e-9

    def fractional_occ(mo_energy=None, mo_coeff=None):
        occ = np.zeros(np.asarray(mo_energy).shape)
        occ[0, :5] = 1
        occ[1, :2] = 1
        occ[1, 2:5] = (2 + f) / 3
        return occ

    mf.get_occ = fractional_occ
    energy = mf.kernel()
    assert mf.converged
    return energy, np.mean(mf.mo_energy[1][2:5])


def shell_energy(radius, q, ion_charge):
    """Energy of charge q in a p orbital on radius < r < 2 radius."""
    t, w = np.polynomial.legendre.leggauss(120)
    s, w = (t + 1) / 2, w * radius / 2
    r = radius * (1 + s)
    u2 = 2 / radius * np.sin(np.pi * s)**2
    du2 = 2 / radius * (np.pi / radius * np.cos(np.pi * s))**2
    enclosed = q * (s - np.sin(2 * np.pi * s) / (2 * np.pi))
    rho = q * u2 / (4 * np.pi * r**2)
    exc = xc_lsda(np.zeros_like(rho), rho)[0]
    return q * np.sum(w * (0.5 * du2 + u2 / r**2
                           + u2 * (ion_charge + enclosed) / r + u2 * exc))


def lump_energy(q):
    """Lowest energy of an isolated Gaussian lump of spin-polarized charge q."""
    t, w = np.polynomial.legendre.leggauss(80)
    y, w = 3 * (t + 1), 3 * w

    def total(log_alpha):
        alpha = np.exp(log_alpha)
        rho = q * (2 * alpha / np.pi)**1.5 * np.exp(-2 * y**2)
        exc = xc_lsda(np.zeros_like(rho), rho)[0]
        e_xc = np.sum(w * 4 * np.pi * y**2 * rho * exc) / alpha**1.5
        return 1.5 * alpha * q + q**2 * np.sqrt(alpha / np.pi) + e_xc

    return minimize_scalar(total, bounds=(-12, 0), method="bounded").fun


# Scan of the confined atomic branch
box = RadialGrid(14.0)
fractions = np.linspace(0, 1, 11)
energies, levels, v_start = [], [], None
for frac in fractions:
    e_tot, level, v_start, _ = scf(box, frac, v_start)
    energies.append(e_tot)
    levels.append(level)
energies, levels = np.array(energies), np.array(levels)
e9, e10 = energies[0], energies[-1]
assert levels[0] < 0 < levels[-1]
assert np.all(np.diff(energies, 2) > 0)            # convexity from energies
janak_error = simpson(levels, x=fractions) - (e10 - e9)
assert abs(janak_error) < 5e-5                     # eigenvalues vs energies

# Root of the eigenvalue and minimum of the energy
f_star = brentq(lambda x: scf(box, x, v_start)[1], 0.3, 1.0, xtol=1e-7)
e_star, eps_star, v_star, _ = scf(box, f_star, v_start)
step = 0.02
e_minus, eps_minus, _, _ = scf(box, f_star - step, v_star)
e_plus, eps_plus, _, _ = scf(box, f_star + step, v_star)
assert e_minus > e_star and e_plus > e_star
slope_at_root = (e_plus - e_minus) / (2 * step)
assert abs(slope_at_root) < 2e-4                   # step-squared error
hardness = (eps_plus - eps_minus) / (2 * step)
curvature = (e_plus - 2 * e_star + e_minus) / step**2
assert abs(curvature - hardness) < 0.01 * hardness
f_quadratic = -levels[0] / (levels[-1] - levels[0])

# Resolution, wall position and the zero-energy tail
eps_coarse = scf(RadialGrid(14.0, order=85), f_star)[1]
assert abs(eps_coarse - eps_star) < 1e-5
eps10_small = scf(RadialGrid(10.0), 1.0)[1]
assert abs(eps10_small - levels[-1]) < 3e-3
big = RadialGrid(60.0)
_, eps_big, _, u_big = scf(big, f_star)
assert abs(eps_big) < 1e-4
i, j = np.argmin(abs(big.r - 20)), np.argmin(abs(big.r - 30))
tail_numeric = np.log(abs(u_big[i] / u_big[j]))


def bessel_tail(r):
    return np.sqrt(r) * kv(3, np.sqrt(8 * f_star * r))


tail_formula = np.log(bessel_tail(big.r[i]) / bessel_tail(big.r[j]))
assert abs(tail_numeric / tail_formula - 1) < 0.03  # residual xc potential

# Independent Gaussian-basis solver
g_star, g_eps_star = gaussian_atom(f_star)
g_ten, g_eps_ten = gaussian_atom(1.0)
assert abs(g_star - e_star) < 2e-3 and abs(g_eps_star) < 1e-3
assert abs(g_ten - e10) < 2e-3 and abs(g_eps_ten - levels[-1]) < 2e-3

# Release of the remaining charge
q_free = 1 - f_star
release_gain = e10 - e_star
radii = (100.0, 300.0, 1000.0)
shells = [shell_energy(rad, q_free, f_star) for rad in radii]
assert abs(shells[2]) < abs(shells[1]) < abs(shells[0])
assert abs(shells[2]) < release_gain / 5

# Remote charge allowed to contract into a lump
e_lump = lump_energy(q_free)
assert e_lump < 0
branch = CubicHermiteSpline(fractions, energies, levels)
with_lump = minimize_scalar(lambda x: branch(x) + lump_energy(1 - x),
                            bounds=(0.3, 0.98), method="bounded")
assert with_lump.fun < e_star and 0.3 < with_lump.x < 0.98

print("LSDA fluorine, box radius %.0f bohr, E(9) = %.5f hartree"
      % (box.r_box, e9))
print("   N     E(N)-E(9) [hartree]   eps_2p_down [hartree]")
for frac, e_tot, level in zip(fractions, energies, levels):
    print("%5.1f   %12.5f          %12.5f" % (9 + frac, e_tot - e9, level))
print("integral of eps minus E(10)-E(9): %.1e hartree" % janak_error)
print("bound fraction f* = %.4f, N* = %.4f" % (f_star, 9 + f_star))
print("unbound fraction q = %.4f" % q_free)
print("quadratic-model estimate of f* = %.4f" % f_quadratic)
print("d eps/df at the root = %.4f hartree" % hardness)
print("second difference of E at the root = %.4f hartree" % curvature)
print("finite-difference dE/df at the root = %.1e hartree" % slope_at_root)
print("E(9)-E(N*) = %.5f hartree = %.3f eV" % (e9 - e_star, (e9 - e_star) * EV))
print("E(9)-E(10, confined) = %.5f hartree = %.3f eV"
      % (e9 - e10, (e9 - e10) * EV))
print("E(10, confined)-E(N*) = %.5f hartree = %.3f eV"
      % (release_gain, release_gain * EV))
print("eps at N=10, box radius 10 bohr: %.5f hartree" % eps10_small)
print("eps at N*, box radius 60 bohr: %.1e hartree" % eps_big)
print("tail: r1 = %.2f bohr, r2 = %.2f bohr" % (big.r[i], big.r[j]))
print("ln[u(r1)/u(r2)]: orbital %.4f, Bessel formula %.4f"
      % (tail_numeric, tail_formula))
print("Gaussian basis, N*: E = %.5f, eps = %.5f hartree" % (g_star, g_eps_star))
print("radial grid,    N*: E = %.5f hartree" % e_star)
print("Gaussian basis, N=10: E = %.5f, eps = %.5f hartree" % (g_ten, g_eps_ten))
print("radial grid,    N=10: E = %.5f hartree" % e10)
for rad, e_shell in zip(radii, shells):
    print("remote shell, R = %4.0f bohr: energy %.3e hartree" % (rad, e_shell))
print("Gaussian lump of charge q: energy %.5f hartree" % e_lump)
print("optimum f with a remote lump = %.4f" % with_lump.x)
print("energy of that optimum relative to E(N*) = %.5f hartree"
      % (with_lump.fun - e_star))
print("PASS")
```

Printed output:

```
LSDA fluorine, box radius 14 bohr, E(9) = -99.11119 hartree
   N     E(N)-E(9) [hartree]   eps_2p_down [hartree]
  9.0        0.00000              -0.38387
  9.1       -0.03582              -0.33283
  9.2       -0.06661              -0.28327
  9.3       -0.09253              -0.23527
  9.4       -0.11372              -0.18894
  9.5       -0.13038              -0.14439
  9.6       -0.14267              -0.10178
  9.7       -0.15080              -0.06130
  9.8       -0.15501              -0.02324
  9.9       -0.15554               0.01201
 10.0       -0.15272               0.04381
integral of eps minus E(10)-E(9): -6.3e-07 hartree
bound fraction f* = 0.8649, N* = 9.8649
unbound fraction q = 0.1351
quadratic-model estimate of f* = 0.8976
d eps/df at the root = 0.3480 hartree
second difference of E at the root = 0.3480 hartree
finite-difference dE/df at the root = -2.1e-05 hartree
E(9)-E(N*) = 0.15575 hartree = 4.238 eV
E(9)-E(10, confined) = 0.15272 hartree = 4.156 eV
E(10, confined)-E(N*) = 0.00303 hartree = 0.083 eV
eps at N=10, box radius 10 bohr: 0.04680 hartree
eps at N*, box radius 60 bohr: -9.6e-05 hartree
tail: r1 = 20.08 bohr, r2 = 29.04 bohr
ln[u(r1)/u(r2)]: orbital 2.3485, Bessel formula 2.3536
Gaussian basis, N*: E = -99.26671, eps = 0.00024 hartree
radial grid,    N*: E = -99.26695 hartree
Gaussian basis, N=10: E = -99.26360, eps = 0.04484 hartree
radial grid,    N=10: E = -99.26391 hartree
remote shell, R =  100 bohr: energy 5.780e-04 hartree
remote shell, R =  300 bohr: energy 1.724e-04 hartree
remote shell, R = 1000 bohr: energy 4.916e-05 hartree
Gaussian lump of charge q: energy -0.00126 hartree
optimum f with a remote lump = 0.8354
energy of that optimum relative to E(N*) = -0.00142 hartree
PASS
```
